# The Thomas-Fermi three-body energy of three coalescing silicon nuclei

## Problem

Three silicon nuclei, each with charge number $Z=14$, are brought to one point together with their 42 electrons. In Thomas-Fermi theory, find the part of the electronic energy that a sum of one-atom energies and pair contributions does not supply.

All systems are neutral, nonrelativistic and in their Thomas-Fermi ground states. The nuclei are points. Electronic energy means electron kinetic energy, attraction to the nuclei and repulsion between electrons; repulsion between nuclei is left out. Gaussian units are used, and one hartree is $me^4/\hbar^2$.

## A tempting solution

When nuclei coalesce, the electrons see a single nucleus carrying the total charge. A neutral Thomas-Fermi atom has the energy

$$E(Z)=-c\,Z^{7/3}\,\frac{me^4}{\hbar^2},\qquad c=0.768745 ,$$

which is derived below. The energies needed are

- $E(14)=-363.15$ hartree, for one atom;
- $E(28)=-1830.14$ hartree, for two coalesced atoms;
- $E(42)=-4713.72$ hartree, for three.

Three nuclei form three pairs, so one subtracts three pair energies:

$$E(42)-3E(28)=-4713.72+5490.42=+776.70\ \text{hartree}.$$

The three-body energy would then be large and positive.

## Where it fails

Apply the same recipe to three atoms so far apart that they do not interact. The triple has energy $3E(14)$ and each pair has $2E(14)$. The recipe gives

$$3E(14)-3\cdot 2E(14)=-3E(14)=+1089.45\ \text{hartree},$$

although the interaction is zero. The atomic energies are correct; the subtraction is not. The energy of a pair contains the energies of its two atoms, so three pairs contain six atomic energies, while the triple contains three.

A pair contribution must therefore be what the pair has beyond its separate atoms:

$$\Delta_{ij}=E_{ij}-E_i-E_j .$$

The three-body energy is what remains after atoms and pair contributions are removed:

$$E_3=E_{123}-\sum_iE_i-\sum_{i<j}\Delta_{ij}.$$

Each atom belongs to two pairs, so $\sum_{i<j}\Delta_{ij}=\sum_{i<j}E_{ij}-2\sum_iE_i$, and

$$E_3=E_{123}-\sum_{i<j}E_{ij}+\sum_iE_i .$$

This vanishes for distant atoms, as it must. It also shows why nuclear repulsion may be omitted. That repulsion is $\sum_{i<j}Z_iZ_je^2/R_{ij}$. Each term occurs once in the triple and once in its own pair, so it cancels at every nonzero separation, and its divergence does not enter the limit.

## The energy of a neutral atom

**The functional.** A degenerate electron gas with two spin states has density $n=p_F^3/(3\pi^2\hbar^3)$ and mean kinetic energy $\tfrac35p_F^2/2m$ per electron. Using this locally gives

$$\mathcal E[n]=\frac{3(3\pi^2)^{2/3}\hbar^2}{10m}\int n^{5/3}d^3r-e^2\int vn\,d^3r+\frac{e^2}{2}\iint\frac{n(\mathbf r)n(\mathbf r')}{|\mathbf r-\mathbf r'|}d^3r\,d^3r',$$

where $v=\sum_iZ_i/|\mathbf r-\mathbf R_i|$. Let $W(\mathbf r)=\int n(\mathbf r')/|\mathbf r-\mathbf r'|\,d^3r'$. Minimizing at fixed electron number, with multiplier $\mu$, gives wherever $n>0$

$$\frac{p_F^2}{2m}=\mu+e^2(v-W).$$

For a neutral atom $\mu=0$. If $\mu$ were negative, the density would end at a finite radius where $e^2(v-W)=-\mu>0$; but outside a neutral sphere $v-W=0$, a contradiction. If $\mu$ were positive, the density would not vanish at infinity and the electron number would be infinite.

**The dimensionless equation.** Write $v-W=Z\phi/r$ for an atom. Away from the nucleus, Poisson's equation $\nabla^2W=-4\pi n$ becomes

$$\frac{Z}{r}\frac{d^2\phi}{dr^2}=4\pi n=\frac{4}{3\pi\hbar^3}\left(\frac{2mZe^2\phi}{r}\right)^{3/2}.$$

Multiplying by $r/Z$ and setting $r=ax$, we get

$$\frac{d^2\phi}{dx^2}=\left[\frac{4}{3\pi}\left(\frac{2me^2a}{\hbar^2}\right)^{3/2}Z^{1/2}\right]\frac{\phi^{3/2}}{x^{1/2}} .$$

The square bracket equals one if

$$a=b\,Z^{-1/3}\frac{\hbar^2}{me^2},\qquad b=\frac12\left(\frac{3\pi}{4}\right)^{2/3}=0.885341 .$$

The same function $\phi(x)$ then serves every $Z$. Near the nucleus the bare attraction dominates, so $\phi(0)=1$; neutrality requires $\phi\to0$ at infinity.

The initial slope $-B$ is found numerically. With $t=\sqrt x$ and $p=d\phi/dx$, the equations $d\phi/dt=2tp$ and $dp/dt=2\phi^{3/2}$ are regular at the origin. Too steep a start makes $\phi$ cross zero; too shallow a start makes it turn upward. Bisection between these outcomes gives $B=1.588071$.

**The energy.** From $v-W=Z\phi/r$ with $v=Z/r$, we have $W=Z(1-\phi)/r$. Since $\phi\simeq1-Br/a$ near the nucleus, $W(0)=ZB/a$.

Now increase $Z$ slightly, keeping the atom neutral. The density changes and electrons are added, but the first-order energy cost of any such change is $\mu\,dN=0$. Only the explicit dependence on $Z$ remains:

$$\frac{dE}{dZ}=-e^2\int\frac{n}{r}d^3r=-e^2W(0)=-\frac{B}{b}Z^{4/3}\frac{me^4}{\hbar^2}.$$

At $Z=14$, differentiating numerically computed energies gives $-60.525$ hartree, while the computed potential gives $-60.524$ hartree. Integration from $E(0)=0$ yields

$$E(Z)=-\frac37\frac Bb Z^{7/3}\frac{me^4}{\hbar^2},\qquad c=\frac37\,\frac{1.588071}{0.885341}=0.768745 .$$

## Does the energy approach that of the united atom?

Let the total charge number be $Z_t$, with equal nuclei at distance $R$ from their centroid.

For a lower bound, write the nuclear potential as a weighted mean of united-nucleus potentials:

$$v=\sum_i\frac{Z_i}{Z_t}\,\frac{Z_t}{|\mathbf r-\mathbf R_i|}.$$

The functional is linear in $v$, so for any density its value is the same weighted mean of the values for a nucleus $Z_t$ at each $\mathbf R_i$. None of those is below $E(Z_t)$. Hence separating the nuclei cannot lower the electronic energy below $E(Z_t)$.

For an upper bound, use the united-atom density, centred at the centroid, as a trial density. Only the nuclear attraction changes, so

$$E(Z_t)\le E_{\rm el}(R)\le E(Z_t)+Z_te^2\,[W(0)-W(R)].$$

Because $W$ is continuous at the nucleus, the bounds meet as $R\to0$. The united-atom energies are therefore the correct limits for both pairs and triple.

## The three-body energy

For three equal nuclei,

$$E_3=E(3Z)-3E(2Z)+3E(Z)=-cZ^{7/3}\left[3^{7/3}-3\cdot2^{7/3}+3\right]\frac{me^4}{\hbar^2}.$$

The square bracket is $0.861194$ and $14^{7/3}=472.388$, so

$$E_3=-0.768745\times472.388\times0.861194=-312.7\ \text{hartree}.$$

This is about $-313$ hartree, or $-8.5$ keV. The tempting solution differed by the missing term $3E(14)=-1089.45$ hartree, which reverses the sign.

The pair contribution is $-1830.14+2(363.15)=-1103.8$ hartree, and three of them give $-3311.6$ hartree. The whole electronic interaction, $E(42)-3E(14)$, is $-3624.3$ hartree. At coalescence the three-body part is thus 9.4% of the electronic pair sum and has the same sign. This compares electronic parts only; at a side of 0.01 nm, for example, the pair potential with nuclear repulsion included is positive.

The sign follows from the power of $Z$. For $f(z)=z^{7/3}$, where $f(0)=0$, the square bracket is a third difference:

$$f(3)-3f(2)+3f(1)-f(0)=\int_0^1\!\!\int_0^1\!\!\int_0^1f'''(s+t+u)\,ds\,dt\,du .$$

Here $f'''(z)=\tfrac{28}{27}z^{-2/3}>0$, with an integrable singularity at the origin. The bracket is positive and $E_3$ negative. An energy proportional to $Z^2$ would instead give $9-12+3=0$: it would be purely pairwise in this limit.

## How far the number can be trusted

**Electronic structure.** Exchange can be estimated by putting the Thomas-Fermi density into $-\tfrac34(3/\pi)^{1/3}e^2\int n^{4/3}d^3r$. The density scales as $Z/a^3\propto Z^2$ and the volume as $Z^{-1}$, so this energy scales as $-Z^{5/3}$. The third derivative of $z^{5/3}$ is negative, hence exchange contributes with a positive sign, $+5.1$ hartree.

A wider comparison uses unrestricted Hartree-Fock energies of the free atoms with $Z=14$, 28 and 42 (silicon, nickel and molybdenum, in triplet, triplet and septet states). In the finite basis used here they are $-288.8$, $-1506.8$ and $-3975.2$ hartree. The last digit depends on the basis: a denser s,p basis lowers silicon by 0.006 hartree, or by 0.010 hartree when d shells are added, and the tabulated Hartree-Fock limit for molybdenum is about 0.3 hartree lower. Silicon's Thomas-Fermi energy is thus too low by 74 hartree, about a quarter of the Hartree-Fock magnitude, yet the Hartree-Fock three-body energy is $-321.5$ hartree, close to the Thomas-Fermi value.

The reason is visible in the discrepancy. After the exchange estimate is included, the remaining difference between Hartree-Fock and Thomas-Fermi energies, divided by $Z^2$, is 0.471, 0.485 and 0.482 hartree for the three atoms. It is nearly quadratic in $Z$, and a quadratic term cancels from $E_3$. Of differences of about 92, 380 and 850 hartree, only $-13.9$ hartree survives in $E_3$, so that $-312.7+5.1-13.9=-321.5$ hartree.

Scalar relativity, included through the spin-free X2C one-electron Hamiltonian, lowers the three energies by about 0.6, 12 and 71 hartree. This changes $E_3$ by $-35.7$ hartree, to $-357.2$ hartree. The Thomas-Fermi magnitude is smaller by 44 hartree, or 12% of this reference. The reference itself omits correlation, spin-orbit coupling, two-electron relativistic terms and finite nuclear size, and uses a finite basis.

**Finite separation.** Implantation energies are roughly tens to hundreds of keV. For comparison, three silicon nuclei at the corners of an equilateral triangle of side 0.01 nm have a bare nuclear repulsion of 84.7 keV; with Thomas-Fermi screening, their energy above three free atoms is about half of that, 42.5 keV. Is $-313$ hartree a usable correction there?

The upper bound on the electronic energy can be sharpened. Spread the nuclear charge over a sphere of radius $R$ and find the spherical Thomas-Fermi density for that shell. Used as a trial density for the separated nuclei, it has the same energy as with the shell, because a spherical density responds only to the rotational average of the nuclear potential. The shell energy is therefore an upper bound.

At side 0.01 nm, this allows the pair energy to rise by at most 865.1 hartree above its united-atom value, and the triple energy by at most 2462.6 hartree. Since pair energies enter $E_3$ with coefficient $-3$, the guaranteed range is

$$-2908\ \text{hartree}\le E_3\le+2150\ \text{hartree}.$$

These are bounds, not estimates, and by themselves they do not fix the sign. The sign is known on other grounds: Benguria and Lieb proved that the $n$-body potential of Thomas-Fermi theory has sign $(-1)^n$ at all nuclear positions, so $E_3\le0$. Solving the three-centre Thomas-Fermi problem numerically gives $E_3\approx-199$, $-55$ and $-4$ hartree at sides 0.001, 0.01 and 0.05 nm. At 0.01 nm the coalescence value is therefore too large in magnitude by more than a factor of five. At side $10^{-5}$ nm the bounds narrow to $-409.5$ and $-217.2$ hartree. But that side is 10 fm, only a few nuclear radii, and the repulsion is about 85 MeV.

The coalescence value is therefore an endpoint condition on a Thomas-Fermi many-body potential. It should not be added as a constant to pair potentials in an implantation calculation. In a silicon crystal, neighbouring nuclei are roughly 0.24 nm apart, so an ion passing close to one of them does not produce the triple coalescence assumed here. The three-body energy for that geometry needs a separate calculation with the nuclei at their actual positions.

The numerical output below lists the single-nucleus energies and the bounds used here.

## Values computed for the example and the checks

```
TF length factor b = 0.885341
TF initial slope B = 1.588071
Energy coefficient c = 0.768745 hartree
Three-body bracket = 0.861194
Z^(7/3) for Z = 14: 472.388
Z=14: TF formula -363.15, grid -363.15 hartree
Z=28: TF formula -1830.14, grid -1830.14 hartree
Z=42: TF formula -4713.72, grid -4713.72 hartree
One pair contribution = -1103.85 hartree
Sum of three pair contributions = -3311.55 hartree
Total electronic interaction = -3624.29 hartree
E3 from formula = -312.74 hartree = -8.510 keV
E3 from grid energies = -312.74 hartree
E3 / sum of pair contributions = 9.44 %
dE/dZ at Z=14, finite difference = -60.525 hartree
Minus electron potential at nucleus = -60.524 hartree
Triangle side = 0.00001 nm
  largest pair energy rise = 32.3 hartree
  largest trimer energy rise = 95.5 hartree
  E3 lies between -409.5 and -217.2 hartree
  total nuclear repulsion = 84669.9 keV
Triangle side = 0.01000 nm
  largest pair energy rise = 865.1 hartree
  largest trimer energy rise = 2462.6 hartree
  E3 lies between -2908.1 and 2149.8 hartree
  total nuclear repulsion = 84.7 keV
Exchange part of E3 (TF density) = +5.10 hartree
Z=14: HF -288.8, HF+X2C -289.5 hartree
  (HF - TF - exchange)/Z^2 = 0.471 hartree
  one-electron 1s basis error = 0.0012 hartree
Z=28: HF -1506.8, HF+X2C -1519.0 hartree
  (HF - TF - exchange)/Z^2 = 0.485 hartree
  one-electron 1s basis error = 0.0050 hartree
Z=42: HF -3975.2, HF+X2C -4045.8 hartree
  (HF - TF - exchange)/Z^2 = 0.482 hartree
  one-electron 1s basis error = 0.0115 hartree
E3 from HF = -321.5 hartree
E3 from HF+X2C = -357.2 hartree
Scalar relativistic change of E3 = -35.7 hartree
TF E3 minus HF+X2C E3 = 44.4 hartree
```
